# The Perdew-Zunger correction on Wannier functions: Bloch operator and finite-size term: a program that tests the result

```python
"""Perdew-Zunger correction on Wannier functions of a model crystal (Hartree atomic units).
Tests: functional derivative and gauge gradient (finite differences), Bloch operator and
Lambda(k) (explicit lattice sums), Hermitian operator (dense diagonalisation), finite-size
Hartree correction (truncated-Coulomb solver, direct image sum for the remainder kernel,
anisotropic Gaussian by quadrature)."""
import itertools
import numpy as np
from scipy import fft as sf
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize
from scipy.special import erfc

HA = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10
pi = np.pi

def lattice(n):
    r = np.arange(-n, n + 1.0)
    x, y, z = (c.ravel() for c in np.meshgrid(r, r, r, indexing="ij"))
    keep = (x * x + y * y + z * z) > 0
    return x[keep], y[keep], z[keep]

def madelung(eta):
    x, y, z = lattice(6)
    R = np.sqrt(x * x + y * y + z * z)
    G2 = (2 * pi * R) ** 2
    return -(np.sum(erfc(eta * R) / R) + 4 * pi * np.sum(np.exp(-G2 / (4 * eta**2)) / G2)
             - 2 * eta / np.sqrt(pi) - pi / eta**2)

alpha = madelung(1.8)
assert abs(alpha - madelung(2.4)) < 1e-12
x, y, z = lattice(30)
R = np.sqrt(x * x + y * y + z * z)
c = x / R
S4 = np.sum(((35 * c**4 - 30 * c**2 + 3) / 8 / R**5)[R <= 30])
print(f"alpha (simple cubic) = {alpha:.9f}, S4 = {S4:.4f}; 1 Ha = {HA:.4f} eV, 1 bohr = {BOHR:.5f} A")

# ---- anisotropic Gaussian charge: quadrature (isolated) against G sum (periodic)
sg = np.array([1.0, 1.3, 1.8])
E_iso = quad(lambda t: np.prod(1 + 4 * sg**2 * t * t) ** -0.5, 0, np.inf,
             epsabs=1e-13, epsrel=1e-13, limit=200)[0] / np.sqrt(pi)
var = 2 * sg**2
K4 = 1.8 * np.sum(var**2) - 0.6 * np.sum(var) ** 2
print(f"Gaussian widths {sg} bohr: E_iso = {E_iso:.9f} Ha, spread = {np.sum(sg**2):.3f} bohr^2, <K4> = {K4:.3f} bohr^4")
for Lg in (20.0, 30.0, 40.0):
    gx, gy, gz = (2 * pi / Lg * u for u in lattice(int(Lg)))
    E_per = 2 * pi / Lg**3 * np.sum(np.exp(-(sg[0] * gx)**2 - (sg[1] * gy)**2 - (sg[2] * gz)**2)
                                    / (gx * gx + gy * gy + gz * gz))
    t1, t3 = alpha / (2 * Lg), 2 * pi * np.sum(sg**2) / (3 * Lg**3)
    rest, pred = E_per + t1 - t3 - E_iso, 1.25 * S4 * K4 / Lg**5
    print(f" L={Lg:.0f} bohr: E_per={E_per:.7f} +{t1:.7f} -{t3:.7f}, rest={rest:.3e}, L^-5 term={pred:.3e} Ha")
    assert abs(rest / pred - 1) < 0.03          # next term is O(L^-7)

# ---- model crystal
a, ng, Nk, s_ion = 7.5, 10, 3, 0.7
Z = (2.2, 1.8)
tau = a * np.array([[0.2, 0.2, 0.2], [0.6, 0.5, 0.4]])
M, N, L = ng * Nk, Nk**3, a * Nk
Oc, Om, h = a**3, L**3, a / ng
dV = h**3
Cx = 0.75 * (6 / pi) ** (1 / 3)                 # E_x[n,0] = -Cx int n^(4/3)
c3 = 2 * pi / (3 * Om)

def gvec(n):
    g = 2 * pi * np.fft.fftfreq(n, h)
    return np.array(np.meshgrid(g, g, g, indexing="ij"))

def coulomb_kernel(n):
    g2 = np.sum(gvec(n) ** 2, 0)[:, :, : n // 2 + 1]
    g2[0, 0, 0] = np.inf                        # G = 0 dropped
    return 4 * pi / g2

def hartree(n, kern):
    return sf.irfftn(sf.rfftn(n) * kern, s=n.shape)

def block(F):   # (band, M, M, M) -> (k, G, band); FFT index = Nk*j + kappa
    return F.reshape(-1, ng, Nk, ng, Nk, ng, Nk).transpose(2, 4, 6, 1, 3, 5, 0).reshape(N, ng**3, -1)

def to_k(f):
    return block(sf.fftn(f, axes=(1, 2, 3))) * (np.sqrt(Oc) / ng**3)

def from_k(C):
    F = C.reshape(Nk, Nk, Nk, ng, ng, ng, -1).transpose(6, 3, 0, 4, 1, 5, 2).reshape(-1, M, M, M)
    return sf.ifftn(F, axes=(1, 2, 3)) * (ng**3 / np.sqrt(Oc))

def dag(A):
    return A.conj().swapaxes(-1, -2)

kern_s, kern_c = coulomb_kernel(M), coulomb_kernel(ng)
K2 = np.sum(gvec(M) ** 2, 0)
K2k = block(K2[None])
Gc = gvec(ng)
G2c = np.sum(Gc**2, 0)
form = np.exp(-0.5 * s_ion**2 * G2c) / np.where(G2c > 0, G2c, 1.0) * (G2c > 0)
v_ext = sum(-4 * pi * Z[i] / Oc * form * np.exp(-1j * np.tensordot(tau[i], Gc, 1)) for i in range(2))
v_ext = (sf.ifftn(v_ext) * ng**3).real
grid = np.array(np.meshgrid(*[h * np.arange(M)] * 3, indexing="ij"))
dist = [(grid - t[:, None, None, None] + L / 2) % L - L / 2 for t in tau]
dist2 = [np.sum(d**2, 0) for d in dist]

def orbital(w, d, d2):
    """Self-Hartree (periodic and corrected) and self-exchange of one orbital."""
    n = w * w
    q, m2, p = n.sum() * dV, (n * d2).sum() * dV, (d * n).sum((1, 2, 3)) * dV
    vper = hartree(n, kern_s)
    Eper = 0.5 * (n * vper).sum() * dV
    spread = q * m2 - p @ p
    vH = vper + alpha * q / L - c3 * (m2 + q * d2 - 2 * np.tensordot(p, d, 1))
    n13 = np.cbrt(n)
    return dict(Eper=Eper, EH=Eper + alpha * q * q / (2 * L) - c3 * spread, spread=spread,
                Ex=-Cx * (n * n13).sum() * dV, vper=vper, vH=vH, v=-vH + 4 / 3 * Cx * n13)

def energy(w, C=None):
    """Energy per cell (no ion-ion term) and Bloch components of (h + v_n) w_n."""
    C = to_k(w) if C is None else C
    rs = (w * w).sum(0).reshape(Nk, ng, Nk, ng, Nk, ng).sum((0, 2, 4))   # one spin
    vh = hartree(2 * rs, kern_c)
    E = np.sum(K2k * abs(C) ** 2) / N + dV * np.sum(rs * (2 * v_ext + vh) - 2 * Cx * rs * np.cbrt(rs))
    vks = v_ext + vh - 4 / 3 * Cx * np.cbrt(rs)
    orb = [orbital(w[i], dist[i], dist2[i]) for i in range(2)]
    Esic = -2 * sum(o["EH"] + o["Ex"] for o in orb)
    v = np.array([o["v"] for o in orb])
    G = 0.5 * K2k * C + to_k((np.tile(vks, (Nk,) * 3) + v) * w)
    return E + Esic, G, vks, v, orb, Esic

def lowdin(X):
    s, V = np.linalg.eigh(dag(X) @ X)
    r = np.sqrt(s)
    return (V / r[:, None, :]) @ dag(V), V, r

def orth(w):
    X = to_k(w)
    return from_k(X @ lowdin(X)[0]).real

prec, scale = (1 + 0.5 * K2k) ** -0.5, 10 * np.sqrt(dV)

def objective(zv):
    X = prec * to_k(zv.reshape(2, M, M, M) / scale)
    Sm, V, r = lowdin(X)
    C = X @ Sm
    E, G = energy(from_k(C).real, C)[:2]
    B = dag(X) @ G
    B = 0.5 * (B + dag(B))
    F = -1 / (r[:, :, None] * r[:, None, :] * (r[:, :, None] + r[:, None, :]))
    Gam = G @ Sm + 2 * X @ (V @ ((dag(V) @ B @ V) * F) @ dag(V))
    return E, (4 * dV / scale * from_k(prec * Gam).real).ravel()

print(f"crystal: a={a} bohr, Z={Z}, ion width={s_ion} bohr, grid {ng}^3/cell, k mesh {Nk}^3")
print(f"ion sites (bohr): {tau[0]}, {tau[1]}; L={L} bohr, Omega={Om:.1f} bohr^3, Cx={Cx:.5f}")
# unequal widths: equal ones would make the two orbitals inversion partners
start = (0.9, 1.4)
w0 = orth(np.array([np.exp(-d2 / (4 * s**2)) / s**1.5 for d2, s in zip(dist2, start)]))
E0, G0, _, v0 = energy(w0)[:4]
Lam0 = dag(to_k(w0)) @ G0
# gauge gradient: rotate w_0(0) with w_1(R), R = -a x
dw = np.array([np.roll(w0[1], -ng, 0), -np.roll(w0[0], ng, 0)])
eps = 1e-4
fd = (energy(orth(w0 + eps * dw))[0] - energy(orth(w0 - eps * dw))[0]) / (2 * eps)
an = 4 * dV * np.sum(dw * v0 * w0)
print(f"start (Gaussians, widths {start} bohr): E={E0:.6f} Ha, max|Lam-Lam^+|={abs(Lam0 - dag(Lam0)).max():.3e} Ha")
print(f"gauge gradient: finite difference {fd:.6e}, formula {an:.6e} Ha")
assert abs(an) > 1e-5 and abs(fd - an) < 1e-7 + 1e-4 * abs(an)

res = minimize(objective, (scale * from_k(to_k(w0) / prec).real).ravel(), jac=True, method="L-BFGS-B",
               options=dict(maxiter=300, maxfun=340, maxcor=15, ftol=1e-15, gtol=1e-10))
X = prec * to_k(res.x.reshape(2, M, M, M) / scale)
C = X @ lowdin(X)[0]
w = from_k(C).real
E, G, vks, v, orb, Esic = energy(w)
Lam = dag(C) @ G
resQ, resA = np.linalg.norm(G - C @ Lam, axis=1).max(), abs(Lam - dag(Lam)).max()
print(f"minimum: E={E:.6f} Ha/cell, E_SIC={Esic:.6f} Ha/cell, iterations {res.nit}")
print(f"residuals: |Q g|={resQ:.1e}, max|Lam-Lam^+|={resA:.1e} Ha")
assert resQ < 1e-5 and resA < 1e-5
# functional derivative, unconstrained direction
dw = w * (1 + 0.5 * np.cos(2 * pi * grid[1] / L)) + 0.3 * w[::-1]
fd = (energy(w + eps * dw)[0] - energy(w - eps * dw)[0]) / (2 * eps)
an = 4 * dV * np.sum(from_k(G).real * dw)
print(f"dE along test direction: finite difference {fd:.7f}, formula {an:.7f} Ha")
assert abs(fd / an - 1) < 1e-5

# explicit lattice sums; v_nR is recomputed from the translated orbital
kap = np.array(list(itertools.product(range(Nk), repeat=3)))
ik = 12                                          # kappa = (1,1,0)
rng = np.random.default_rng(1)
F = np.zeros((N, ng**3, 1), complex)
F[ik, :, 0] = rng.normal(size=ng**3) + 1j * rng.normal(size=ng**3)
f = from_k(F)[0]
Vf, Lam_r = np.zeros_like(f), np.zeros((N, 2, 2), complex)
vt, orth_err, ped = np.tile(vks, (Nk,) * 3), 0.0, 0.0
for m in kap:
    sh = tuple(int(u) * ng for u in m)
    for n in range(2):
        wR = np.roll(w[n], sh, (0, 1, 2))
        vR = orbital(wR, np.roll(dist[n], sh, (1, 2, 3)), np.roll(dist2[n], sh, (0, 1, 2)))["v"]
        gR = sf.ifftn(0.5 * K2 * sf.fftn(wR)).real + (vt + vR) * wR
        Vf += vR * wR * np.sum(wR * f) * dV
        for j in range(2):
            Lam_r[:, j, n] += np.exp(2j * pi * (kap @ m) / Nk) * np.sum(w[j] * gR) * dV
            orth_err = max(orth_err, abs(np.sum(w[j] * wR) * dV - (j == n and not m.any())))
            ped = max(ped, abs(np.sum(w[j] * (vR - v[j]) * wR) * dV))
Vk = to_k(v * w)
expected = np.zeros_like(F)
expected[ik] = Vk[ik] @ (dag(C[ik]) @ F[ik])
op_err = abs(to_k(Vf[None]) - expected).max()
print(f"lattice sums: orthonormality {orth_err:.1e}, Lambda {abs(Lam_r - Lam).max():.1e} Ha, "
      f"V_k {op_err:.1e} Ha, Pederson {ped:.1e} Ha")
assert orth_err < 1e-10 and abs(Lam_r - Lam).max() < 1e-10 and op_err < 1e-10 and ped < 1e-5
# Fourier component of |w|^2 from the pair-density sum
cf = sf.fftn(w[0]) * np.sqrt(Oc) / ng**3
pair = np.sum(cf.conj() * np.roll(cf, (-1, 0, -2), (0, 1, 2))) / N
direct = np.sum(w[0] ** 2 * np.exp(-2j * pi * (grid[0] + 2 * grid[2]) / L)) * dV
assert abs(pair - direct) < 1e-12

# dense diagonalisation of h_k + V^H_k
jj = np.array(list(itertools.product(range(ng), repeat=3)))
vG = sf.fftn(vks) / ng**3
vmat = vG[tuple((jj[:, None, i] - jj[None, :, i]) % ng for i in range(3))]
for k in (0, ik):
    hk = vmat + np.diag(0.5 * K2k[k, :, 0])
    Mk = dag(C[k]) @ Vk[k]
    QV = Vk[k] - C[k] @ Mk
    VH = QV @ dag(C[k]) + C[k] @ dag(QV) + C[k] @ (0.5 * (Mk + dag(Mk))) @ dag(C[k])
    ev = eigh(hk + VH, eigvals_only=True, subset_by_index=[0, 2])
    el = np.linalg.eigvalsh(0.5 * (Lam[k] + dag(Lam[k])))
    print(f"k={kap[k]}*2pi/L: eig Lambda {el[0]:.6f} {el[1]:.6f}; dense {ev[0]:.6f} {ev[1]:.6f}, empty {ev[2]:.6f} Ha")
    assert abs(ev[:2] - el).max() < 1e-6
    if k == 0:
        e0 = eigh(hk, eigvals_only=True, subset_by_index=[0, 2])
        print(f" Gamma, h alone: {e0[0]:.6f} {e0[1]:.6f} {e0[2]:.6f} Ha")
        print(f" direct gap at Gamma: h alone {(e0[2] - e0[1]) * HA:.3f} eV, with SIC {(ev[2] - ev[1]) * HA:.3f} eV")
        eG = ev

# isolated Hartree from a doubled box with the Coulomb kernel truncated at Rc
Rc = 1.2 * L
gp = np.sqrt(np.sum(gvec(2 * M) ** 2, 0)[:, :, : M + 1])
gp[0, 0, 0] = 1.0
kern_iso = 4 * pi * (1 - np.cos(gp * Rc)) / gp**2
kern_iso[0, 0, 0] = 2 * pi * Rc**2
# remainder kernel: direct sum over image charges in a sphere, and its leading L^-5 term
u1 = h * np.rint(np.fft.fftfreq(2 * M) * 2 * M)
px, py, pz = u1[:, None, None], u1[None, :, None], u1[None, None, :]
dphi = np.zeros((2 * M,) * 3)
for tx, ty, tz in zip(*lattice(5)):
    t2 = tx * tx + ty * ty + tz * tz
    if t2 <= 25:   # the guard touches only displacements of exactly -L, which never occur
        r2 = (px - L * tx) ** 2 + (py - L * ty) ** 2 + (pz - L * tz) ** 2
        dphi += 1 / np.sqrt(np.maximum(r2, h * h)) - 1 / (L * np.sqrt(t2))
phi4 = 2.5 * S4 / L**5 * (px**4 + py**4 + pz**4 - 0.6 * (px**2 + py**2 + pz**2) ** 2)
kern_rem, kern_4 = sf.rfftn(dphi) * dV, sf.rfftn(phi4) * dV
print(f"alpha/2L={alpha / (2 * L):.6f} Ha, alpha/L={alpha / L:.6f} Ha = {alpha / L * HA:.3f} eV, 2pi/3Omega={c3:.4e} bohr^-3")
v_iso, v_rem, v_4 = [], [], []
for n, o in enumerate(orb):
    sh = tuple(M // 2 - int(round(t / h)) for t in tau[n])
    pad = np.zeros((2 * M,) * 3)
    pad[:M, :M, :M] = np.roll(w[n] ** 2, sh, (0, 1, 2))
    vi, vr, v4 = (np.roll(hartree(pad, kn)[:M, :M, :M], tuple(-u for u in sh), (0, 1, 2))
                  for kn in (kern_iso, kern_rem, kern_4))
    v_iso.append(vi), v_rem.append(vr), v_4.append(v4)
    Ei = 0.5 * np.sum(vi * w[n] ** 2) * dV
    dv = abs(vi - o["vH"])[dist2[n] < 16].max()
    dv8, dx8 = abs(vi - o["vH"])[dist2[n] < 64].max(), abs(vi - o["vH"] + vr)[dist2[n] < 64].max()
    print(f"w{n}: spread={o['spread']:.4f} bohr^2, E_per={o['Eper']:.6f}, spread term={c3 * o['spread']:.6f} Ha")
    print(f"    E_corr={o['EH']:.6f}, E_iso={Ei:.6f}, E_x={o['Ex']:.6f}, SIC={-o['EH'] - o['Ex']:.6f} Ha")
    print(f"    SIC without correction={-o['Eper'] - o['Ex']:.6f} Ha, max|v_corr-v_iso| (r<4 bohr)={dv:.1e} Ha")
    print(f"    r<8 bohr: max|v_corr-v_iso|={dv8:.1e} Ha, after removing image-sum remainder {dx8:.1e} Ha")
    assert abs(Ei - o["EH"]) < 5e-5 and dv < 5e-4   # O(L^-5) remainder
    assert dx8 < 3e-5

v_cor = np.array([o["vH"] for o in orb])

def bands(vnew):
    """Bands at all k when the self-Hartree potential is replaced by vnew."""
    A = Lam + dag(C) @ to_k((v_cor - np.array(vnew)) * w)
    return np.linalg.eigvalsh(0.5 * (A + dag(A)))

e_cor, e_iso, e_per = bands(v_cor), bands(v_iso), bands([o["vper"] for o in orb])
e_rem, e_4 = bands(v_cor - np.array(v_rem)), bands(v_cor - np.array(v_4))
print(f"Gamma bands: isolated v_H {e_iso[0, 0]:.6f} {e_iso[0, 1]:.6f}; periodic v_H {e_per[0, 0]:.6f} {e_per[0, 1]:.6f} Ha")
print(f"Gamma bands: corrected {e_cor[0, 0]:.6f} {e_cor[0, 1]:.6f}; plus image sum {e_rem[0, 0]:.6f} {e_rem[0, 1]:.6f} Ha")
print(f"max over k of band error: periodic {abs(e_per - e_iso).max():.2e}, corrected {abs(e_cor - e_iso).max():.2e} Ha")
print(f"  plus K4 term {abs(e_4 - e_iso).max():.2e}, plus full image sum {abs(e_rem - e_iso).max():.2e} Ha")
assert abs(e_rem - e_iso).max() < 2e-5
shift = (e_per - e_iso) * HA
mean_pred = (alpha / L - c3 * (orb[0]["spread"] + orb[1]["spread"])) * HA
print(f"shift periodic-isolated: Gamma {shift[0, 0]:.3f} {shift[0, 1]:.3f} eV, range {shift.min():.3f} to {shift.max():.3f} eV")
print(f"mean shift over k and bands {shift.mean():.5f} eV, alpha/L - 4pi<spread>/(3 Omega) = {mean_pred:.5f} eV")
print(f"direct gap at Gamma with periodic v_H {(eG[2] - e_per[0, 1]) * HA:.3f} eV")
assert abs(shift.mean() - mean_pred) / HA < 3e-5

# Bloch orbital spread over the supercell
F = np.zeros((N, ng**3, 1), complex)
F[0, :, 0] = C[0] @ np.linalg.eigh(0.5 * (Lam[0] + dag(Lam[0])))[1][:, 0]
nb = N * abs(from_k(F)[0]) ** 2
nc = N * nb[:ng, :ng, :ng]
EHs, EHc = 0.5 * dV * np.sum(nb * hartree(nb, kern_s)), 0.5 * dV * np.sum(nc * hartree(nc, kern_c))
Exs, Exc = -Cx * dV * np.sum(nb ** (4 / 3)), -Cx * dV * np.sum(nc ** (4 / 3))
print(f"Bloch orbital: N=1 E_per={EHc:.6f} E_x={Exc:.6f}; N={N} E_per={EHs:.6f} E_x={Exs:.6f} Ha")
assert abs(EHs * N / EHc - 1) < 1e-9 and abs(Exs * N ** (1 / 3) / Exc - 1) < 1e-9

print("chosen cubic cell 5.1 A, spread 1.0 A^2; mean band shift alpha/L - 4 pi spread/(3 L^3):")
for nk in (2, 4, 8):
    Lh = nk * 5.1 / BOHR
    t1, t3 = alpha / Lh * HA, 4 * pi / BOHR**2 / (3 * Lh**3) * HA
    print(f" mesh {nk}^3: L={Lh:.2f} bohr, {t1:.3f} eV - {t3:.4f} eV = {t1 - t3:.3f} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
alpha (simple cubic) = 2.837297479, S4 = 3.1082; 1 Ha = 27.2114 eV, 1 bohr = 0.52918 A
Gaussian widths [1.  1.3 1.8] bohr: E_iso = 0.207654581 Ha, spread = 5.930 bohr^2, <K4> = 18.951 bohr^4
 L=20 bohr: E_per=0.1382978 +0.0709324 -0.0015525, rest=2.322e-05, L^-5 term=2.301e-05 Ha
 L=30 bohr: E_per=0.1608293 +0.0472883 -0.0004600, rest=3.040e-06, L^-5 term=3.030e-06 Ha
 L=40 bohr: E_per=0.1723831 +0.0354662 -0.0001941, rest=7.202e-07, L^-5 term=7.190e-07 Ha
crystal: a=7.5 bohr, Z=(2.2, 1.8), ion width=0.7 bohr, grid 10^3/cell, k mesh 3^3
ion sites (bohr): [1.5 1.5 1.5], [4.5  3.75 3.  ]; L=22.5 bohr, Omega=11390.6 bohr^3, Cx=0.93053
start (Gaussians, widths (0.9, 1.4) bohr): E=-0.897522 Ha, max|Lam-Lam^+|=1.019e-02 Ha
gauge gradient: finite difference -1.016386e-02, formula -1.016386e-02 Ha
minimum: E=-1.052823 Ha/cell, E_SIC=-0.144147 Ha/cell, iterations 33
residuals: |Q g|=8.0e-08, max|Lam-Lam^+|=1.3e-08 Ha
dE along test direction: finite difference -4.2229076, formula -4.2229075 Ha
lattice sums: orthonormality 2.7e-16, Lambda 6.7e-16 Ha, V_k 1.6e-16 Ha, Pederson 3.2e-09 Ha
k=[0 0 0]*2pi/L: eig Lambda -0.496643 -0.262691; dense -0.496643 -0.262691, empty 0.116169 Ha
 Gamma, h alone: -0.270023 -0.060279 0.116573 Ha
 direct gap at Gamma: h alone 4.812 eV, with SIC 10.309 eV
k=[1 1 0]*2pi/L: eig Lambda -0.450954 -0.318130; dense -0.450954 -0.318130, empty 0.044339 Ha
alpha/2L=0.063051 Ha, alpha/L=0.126102 Ha = 3.431 eV, 2pi/3Omega=1.8387e-04 bohr^-3
w0: spread=4.0995 bohr^2, E_per=0.202427, spread term=0.000754 Ha
    E_corr=0.264724, E_iso=0.264726, E_x=-0.226352, SIC=-0.038372 Ha
    SIC without correction=0.023926 Ha, max|v_corr-v_iso| (r<4 bohr)=1.2e-04 Ha
    r<8 bohr: max|v_corr-v_iso|=1.8e-03 Ha, after removing image-sum remainder 5.5e-06 Ha
w1: spread=5.2942 bohr^2, E_per=0.172193, spread term=0.000973 Ha
    E_corr=0.234271, E_iso=0.234273, E_x=-0.200569, SIC=-0.033702 Ha
    SIC without correction=0.028376 Ha, max|v_corr-v_iso| (r<4 bohr)=1.2e-04 Ha
    r<8 bohr: max|v_corr-v_iso|=1.8e-03 Ha, after removing image-sum remainder 2.9e-06 Ha
Gamma bands: isolated v_H -0.496638 -0.263038; periodic v_H -0.371626 -0.139426 Ha
Gamma bands: corrected -0.496643 -0.262691; plus image sum -0.496638 -0.263038 Ha
max over k of band error: periodic 1.25e-01, corrected 3.47e-04 Ha
  plus K4 term 2.30e-05, plus full image sum 1.71e-07 Ha
shift periodic-isolated: Gamma 3.402 3.364 eV, range 3.364 to 3.403 eV
mean shift over k and bands 3.38452 eV, alpha/L - 4pi<spread>/(3 Omega) = 3.38441 eV
direct gap at Gamma with periodic v_H 6.955 eV
Bloch orbital: N=1 E_per=0.036498 E_x=-0.170921; N=27 E_per=0.001352 E_x=-0.056974 Ha
chosen cubic cell 5.1 A, spread 1.0 A^2; mean band shift alpha/L - 4 pi spread/(3 L^3):
 mesh 2^3: L=19.28 bohr, 4.005 eV - 0.0568 eV = 3.949 eV
 mesh 4^3: L=38.55 bohr, 2.003 eV - 0.0071 eV = 1.996 eV
 mesh 8^3: L=77.10 bohr, 1.001 eV - 0.0009 eV = 1.000 eV
ALL CHECKS PASSED
```
